One hydrogenic hyperfine formula for s states and all others

Q: I am told that the magnetic hyperfine constant A of a hydrogenic level nlj varies as Z³/[n³ j(j+1)(2l+1)], even for l = 0. I doubt the last part. For l > 0 the interaction falls off as 1/r³, while for an s state it acts at the nucleus. Why should two different mechanisms share a formula? Start with what A means.

A: Take one electron, treated nonrelativistically with spin and with g_s = 2, in the Coulomb field of a fixed point charge Z. The nucleus has spin I and moment μ = g_I μ_N I, where μ_N is the nuclear magneton. The vectors I, l, s and j = l + s are dimensionless. To first order, and within one level nlj, the interaction of the electron with this moment has the form

H = A I·j.

A is an energy, and I shall quote A/h as a frequency. Matrix elements between different j are dropped for now, which requires a fine structure much larger than A.

Q: With a point moment the field is singular at the place where the s electron is densest. How do you avoid assuming the answer there?

A: I let the moment be produced by a surface current on a spherical shell of radius R, which gives the same field as a ball of radius R magnetized uniformly throughout. I keep the charge at the centre and let R go to zero at the end. The vector potential is

A_vec = (μ0/4π) μ×r/r³ for r > R,
A_vec = (μ0/4π) μ×r/R³ for r < R.

It is continuous at r = R and has zero divergence. Outside, its curl is the dipole field. Inside, curl(μ×r) = 3μ − μ = 2μ, so the field is uniform:

B = (μ0/4π) [3r̂(r̂·μ) − μ]/r³ for r > R,
B = (μ0/4π) 2μ/R³ for r < R.

The normal component is 2μ cosθ/R³, times μ0/4π, on both sides. The tangential component jumps, as it must across a surface current.

Q: Now the electron. Its charge is negative, so I want to see the signs.

A: For charge −e the kinetic energy is (p + eA_vec)²/(2m). Since the divergence of A_vec vanishes, the term linear in it is (e/m)A_vec·p. The spin energy is +2μ_B s·B, because the electron's spin moment is −2μ_B s. Using (μ×r)·p = μ·(r×p) = ħ μ·l and eħ/m = 2μ_B, the two terms add up to

H = (μ0/4π) 2μ_B μ·G,

G = N/r³ for r > R, with N = l − s + 3r̂(r̂·s),
G = (l + 2s)/R³ for r < R.

The interior spin term carries a 2 because the interior field is 2μ/R³. With lengths in Bohr radii a0, all dimensional factors collect in

K = (μ0/4π) 2μ_B g_I μ_N/a0³,

so that H = K I·G. It remains to replace G by a multiple of j.

Q: N contains r̂, l and s. By what right is it proportional to j?

A: Only inside one level. N is a vector operator under rotations generated by j, and the Wigner–Eckart theorem says that the matrix elements of any such operator within a single j multiplet are proportional to those of j. Write N → k j. To find k, take the scalar product with j, which does not lead out of the level:

k = ⟨N·j⟩/[j(j+1)].

The product N·j has two parts. First, since l and s commute,

(l − s)·(l + s) = l² − s² = l² − 3/4.

Second,

3(r̂·s) r̂·(l + s) = 3(r̂·s)(r̂·l) + 3(r̂·s)².

Here r̂·l = 0, because r·(r×p) = 0. A spin component along any direction has eigenvalues ±1/2, so (r̂·s)² = 1/4 and the second part is 3/4. The sum is N·j = l², hence

k = l(l+1)/[j(j+1)].

Q: Then k = 0 for l = 0, while ⟨r⁻³⟩ diverges. You have arrived at zero times infinity.

A: That product never has to be formed, because R is still finite. Treat the two regions separately. Let u(r) = r R_nl(r) be the normalized radial function, with u ≈ c r^(l+1) near the origin.

For l = 0 the exterior contribution vanishes at every R > 0. The orbital term gives nothing, since l acting on an s state is zero. The spin term contains 3r̂_i r̂_k − δ_ik, whose average over directions is zero. The radial integral from R outwards is finite, so the product is zero and stays zero as R shrinks.

The interior remains. There G = 2s/R³, and s = j for an s state, so

A/K = (2/R³) ∫₀ᴿ u² dr → (2/R³) u'(0)² R³/3 = (2/3) u'(0)².

Since u'(0)² = 4π|ψ(0)|², this is (8π/3)|ψ(0)|², the Fermi contact term. It is the energy of a spin in the uniform field inside the shell: the field grows as 1/R³ while the probability of finding the electron there falls as R³.

Q: And the interior for l > 0?

A: The operator l + 2s is again a finite multiple of j, and the radial factor is

(1/R³) ∫₀ᴿ u² dr ≈ c² R^(2l)/(2l+3),

which goes to zero. The exterior integral converges, because u²/r³ behaves as r^(2l−1). In the point limit we therefore have

A/K = l(l+1)⟨r⁻³⟩/[j(j+1)] for l > 0,
A/K = (2/3) u'(0)² for l = 0.

Q: These are two formulas, as I said. One needs an average over the orbit, the other a slope at the origin.

A: The radial equation connects them. In atomic units it reads

u'' = W u, W = l(l+1)/r² − 2Z/r − 2E.

Multiply by u' and integrate from 0 to infinity. On the left,

∫ u'u'' dr = [u'²/2] = −u'(0)²/2,

because u' vanishes at infinity. On the right, integrate by parts:

∫ W u u' dr = [W u²/2] − (1/2) ∫ W' u² dr.

The boundary term vanishes at infinity. At the origin W u² behaves as r^(2l) for l > 0 and as r for l = 0, so it vanishes there too. With W' = −2l(l+1)/r³ + 2Z/r², the right side becomes l(l+1)⟨r⁻³⟩ − Z⟨r⁻²⟩. Therefore

l(l+1)⟨r⁻³⟩ + u'(0)²/2 = Z⟨r⁻²⟩.

For l = 0 the first term is absent: W then has no 1/r² part, so no 1/r³ integral ever appears. For l > 0 the second term is absent, since u ≈ c r^(l+1) has zero slope at the origin.

Q: So each case keeps one term. Do the numerical factors agree?

A: For l > 0, replace l(l+1)⟨r⁻³⟩ by Z⟨r⁻²⟩. For l = 0, j(j+1) = 3/4, and

(2/3) u'(0)² = (4/3) u'(0)²/2 = Z⟨r⁻²⟩/(3/4).

Both cases therefore read

A = K Z⟨r⁻²⟩/[j(j+1)].

The quantity Z/r² is the Coulomb force on the electron. The identity states that its average balances the centrifugal force in an orbit with l > 0. In an s state, which has no centrifugal barrier, it balances a term from the origin. The hyperfine constant measures whichever of the two is present, with the same factor.

Q: I could have saved that work. In the l > 0 result the factor l cancels, and then I set l = 0.

A: That gives the right number, but it needs a reason, because the physical s state has no orbital term. The reason can be seen by letting l be a small positive real number in the radial equation. The part of l(l+1)⟨r⁻³⟩ that comes from r < ε is approximately

l(l+1) c² ∫₀^ε r^(2l−1) dr = (l+1) c² ε^(2l)/2 → c²/2 = u'(0)²/2.

The part from r > ε is l times a finite integral and vanishes. The whole weight moves to the origin and reproduces the slope term. That the contact energy has the coefficient matching this limit is a separate fact, supplied by the field inside the shell.

Q: You still owe me ⟨r⁻²⟩, and it must hold for l = 0 as well.

A: It follows from the energy, considered as a function of real l ≥ 0. Put κ = √(−2E) and u = r^(l+1) e^(−κr) f(r). Substitution in the radial equation gives

r f'' + 2(l + 1 − κr) f' + 2[Z − κ(l+1)] f = 0.

With f = Σ c_q r^q, the coefficient of r^q yields

(q+1)(q+2l+2) c_(q+1) = 2[κ(q+l+1) − Z] c_q.

If the series did not end, c_(q+1)/c_q would approach 2κ/q, f would grow as e^(2κr), and u could not be normalized. The series must stop at some q = n_r, so κ = Z/(n_r+l+1) and

E = −Z²/[2(n_r + l + 1)²].

For integer l, n = n_r + l + 1. Now differentiate with respect to l at fixed n_r. The radial Hamiltonian is

h = −(1/2) d²/dr² + l(l+1)/(2r²) − Z/r,

and E = ⟨u|h|u⟩ with u normalized. The change of u contributes E ∂⟨u|u⟩/∂l = 0, provided h may be moved from one side of the integral to the other. The boundary terms in that step contain products such as u' ∂u/∂l, which behave as r^(2l+1) ln r near the origin and vanish for l ≥ 0. What remains is

∂E/∂l = ⟨∂h/∂l⟩ = (l + 1/2)⟨r⁻²⟩.

The derivative of the energy formula is Z²/n³, so

⟨r⁻²⟩ = Z²/[n³(l + 1/2)].

Inserting this gives

A = K Z³/[n³ j(j+1)(l + 1/2)] = 2K Z³/[n³ j(j+1)(2l+1)]

for every l, including l = 0.

Q: Then the two p levels?

A: They share n, l and Z, so only j(j+1) differs:

A(np1/2)/A(np3/2) = (3/2)(5/2)/[(1/2)(3/2)] = (15/4)/(3/4) = 5.

This ratio needs less than the Coulomb field. It comes from k alone, so it holds for one electron in any central potential, as long as both levels have the same radial function and ⟨r⁻³⟩ is finite. The dependence Z³/n³ does use the Coulomb potential.

Q: Show me numbers.

A: Take a model ion with Z = 3, I = 1/2, g_I = 2 and a fixed nucleus. The prefactor is K/h = 190.82 MHz. For n = 2 the averages are ⟨r⁻²⟩ = 9/(8·1/2) = 2.25 a0⁻² in 2s and 9/(8·3/2) = 0.75 a0⁻² in 2p. The constants follow:

2s1/2: A/K = 3·2.25/(3/4) = 9, A/h = 1717.4 MHz
2p1/2: A/K = 3·0.75/(3/4) = 3, A/h = 572.5 MHz
2p3/2: A/K = 3·0.75/(15/4) = 0.6, A/h = 114.5 MHz

The separate routes agree. In 2s, u'(0)² = 13.5 a0⁻³, and (2/3)·13.5 = 9. In 2p, ⟨r⁻³⟩ = 1.125 a0⁻³, and for j = 1/2 this gives 2·1.125/(3/4) = 3.

Q: Is the shell limit harmless in practice, or does the s value depend on how small R is?

A: The approach is linear in R. For l = 0 the recursion gives c_1 = (κ − Z)c_0, and the factor e^(−κr) adds −κr, so u ≈ u'(0) r(1 − Zr). Then

(3/R³) ∫₀ᴿ r²(1 − 2Zr) dr = 1 − (3/2)ZR.

With Z = 3 and R = 10⁻³ a0 this predicts 0.9955 of the point value, and direct integration for 2s gives 0.995509. At R = 10⁻² a0 the linear estimate is 0.955, against 0.955933, so the next order has become visible. For R = 10⁻⁵ a0, integration of the shell interaction for all levels up to n = 4 departs from the formula by at most 4.5·10⁻⁵ in relative terms, which is the size of (3/2)ZR.

Q: If I measured the two 2p splittings, would I find a ratio of 5?

A: No. The splitting also depends on j. With F the total angular momentum,

I·j = [F(F+1) − j(j+1) − I(I+1)]/2.

For I = 1/2 this equals j/2 when F = j + 1/2 and −(j+1)/2 when F = j − 1/2. The interval is A(j + 1/2), that is A for 2p1/2 and 2A for 2p3/2. The ratio of the intervals is therefore 5/2, while the ratio of the constants is 5.

Q: You also dropped the matrix elements between j = 1/2 and j = 3/2. How much did that cost?

A: Diagonalize all twelve 2p states together, with the hyperfine interaction and the spin–orbit energy ζ l·s, where ζ = (α²Z/2)⟨r⁻³⟩ in atomic units. Since l·s is 1/2 for j = 3/2 and −1 for j = 1/2, the fine-structure splitting is 3ζ/2, here 887 GHz. The intervals come out as 572.461 MHz and 228.983 MHz, with a ratio of 2.50002. Each is 0.0029 MHz smaller than the first-order value.

Q: Why the same amount in both?

A: The interaction conserves F, and F = 1 is the one value that occurs in both levels. The two F = 1 states repel each other: the lower moves down by V²/Δ and the upper moves up by V²/Δ, where V is their coupling and Δ the fine-structure splitting. In 2p1/2, F = 1 is the top of the interval; in 2p3/2 it is the bottom. Both intervals shrink by V²/Δ. From 0.0029 MHz and 887 GHz, V/h is about 51 MHz. That is about a tenth of A(2p1/2) and nearly half of A(2p3/2), but it is very small compared with the fine structure, and the shift V²/Δ is set by that comparison.

Q: The electron's g factor is not 2. Does the common formula survive?

A: Not strictly. Put g_s = 2(1+a). The spin part of N is T = 3r̂(r̂·s) − s, and the earlier algebra gives T·l = −l·s and T·s = 3/4 − 3/4 = 0. Hence

[l + (1+a)T]·j = l² + l·s − (1+a) l·s = l² − a l·s.

This is 2 + a for p1/2 and 2 − a/2 for p3/2, and the ratio becomes

A(p1/2)/A(p3/2) = 5(2 + a)/(2 − a/2).

With a = 0.00116 it is 5.00435. The contact term is pure spin and is multiplied by 1 + a, whereas the p1/2 constant is multiplied by 1 + a/2. The single formula for all l thus belongs to g_s = 2.

Q: And where does the derivation fail more seriously?

A: When the electron near the nucleus is fast. Its typical speed relative to light is of order Zα, and relativistic radial functions differ between p1/2 and p3/2, so the cancellation behind the 5 is lost. Corrections of relative order (Zα)² are to be expected; their coefficients lie outside this treatment. It also leaves out the motion of the nucleus, the finite size of its charge and, in an atom with several electrons, the response of the others. The values in MHz above are those of the stated model and do not include these effects.

Numbers as computed

```
Model nuclear charge Z = 3
Model nuclear g factor g_I = 2.0, nuclear spin I = 0.5
Prefactor K/h = 190.82132 MHz
2s: <r^-2> = 2.250000 a0^-2
2s: u'(0)^2 = 13.50000 a0^-3
2p: <r^-2> = 0.750000 a0^-2
2p: <r^-3> = 1.125000 a0^-3
2s1/2: A/K = 9.000000 (dimensionless)
2s1/2: A/h = 1717.3919 MHz
2p1/2: A/K = 3.000000 (dimensionless)
2p1/2: A/h = 572.4640 MHz
2p3/2: A/K = 0.600000 (dimensionless)
2p3/2: A/h = 114.4928 MHz
2s shell/point ratio at R = 1e-02 a0: 0.955933
2s shell/point ratio at R = 1e-03 a0: 0.995509
2s shell/point ratio at R = 1e-04 a0: 0.999550
Largest relative deviation, all levels n<=4, R=1e-5 a0: 4.50e-05
A(2p1/2)/A(2p3/2) from shell integrals = 5.00000000
A(2s1/2)/A(2p1/2) = 3.000000
Electron anomaly a = 0.00115965
p1/2 to p3/2 ratio with this anomaly = 5.004350
2p fine-structure splitting = 886.892 GHz
2p1/2 interval, full 12-state problem = 572.4611 MHz
2p1/2 interval minus A = -0.00289 MHz
2p3/2 interval, full 12-state problem = 228.9827 MHz
2p3/2 interval minus 2A = -0.00289 MHz
Ratio of the two 2p intervals = 2.50002
```
